# The Weiss Curie Temperature for Quantum Spins and Unit Vectors: test program

```python
"""Weiss mean-field theory of H = -1/2 sum_ij J_ij S_i.S_j - h sum_i S_i^z.
Result under test: kTc = S(S+1) J(0)/3 for quantum spins, Jcl(0)/3 for unit
vectors, magnetization exponent 1/2 and susceptibility exponent 1.
S: spin length, X = S(S+1), J0 = J(0) = sum_j J_ij, kT: thermal energy,
b: effective field (energy), x = b/kT, m: mean S^z per site, h: applied field,
eps = |1 - T/Tc|. A 'site' is a pair (values of S^z, statistical weights)."""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, i0


def spin_site(S):
    values = np.arange(-S, S + 0.5)
    return values, np.ones(len(values))


nodes, node_weights = np.polynomial.legendre.leggauss(60)
vector_site = (nodes, node_weights / 2)


def log_z_and_mean(site, x):
    values, weights = site
    shift = abs(x) * values.max()
    p = weights * np.exp(x * values - shift)
    return np.log(p.sum()) + shift, (p @ values) / p.sum()


def trial_free_energy(site, J0, kT, b):
    log_z, m = log_z_and_mean(site, b / kT)
    return -kT * log_z + b * m - 0.5 * J0 * m**2


def critical_kT(site, J0):
    """Temperature at which a small field stops lowering the free energy."""
    top = site[0].max()
    x = 0.02 / top

    def gain(kT):
        return (trial_free_energy(site, J0, kT, kT * x)
                - trial_free_energy(site, J0, kT, 0.0))
    return brentq(gain, 1e-3 * J0 * top**2, 2 * J0 * top**2, xtol=1e-13)


def solve_mean_field(site, J0, kT, h=0.0):
    """Positive root of kT x = J0 m(x) + h; returns x and m."""
    def excess(x):
        return J0 * log_z_and_mean(site, x)[1] + h - kT * x
    low = 0.0 if h > 0 else 1e-5
    high = (J0 * site[0].max() + h) / kT + 1
    x = brentq(excess, low, high, xtol=1e-15, rtol=1e-14)
    return x, log_z_and_mean(site, x)[1]


# Variational function against an explicit four-site spin-1 quantum ring
def ring_hamiltonian():
    root = np.sqrt(2.0)
    raising = np.diag([root, root], 1)
    sx = (raising + raising.T) / 2
    i_sy = (raising - raising.T) / 2
    sz = np.diag([1.0, 0.0, -1.0])

    def place(op, i):
        return np.kron(np.kron(np.eye(3**i), op), np.eye(3**(3 - i)))
    H = np.zeros((81, 81))
    for i in range(4):
        j = (i + 1) % 4
        H -= (place(sx, i) @ place(sx, j) - place(i_sy, i) @ place(i_sy, j)
              + place(sz, i) @ place(sz, j))
    return H


H_ring = ring_hamiltonian()
ring_levels = np.linalg.eigvalsh(H_ring)
for kT in (0.5, 1.0, 2.0):
    exact_F = ring_levels[0] - kT * np.log(
        np.exp(-(ring_levels - ring_levels[0]) / kT).sum())
    for b in (0.0, 0.7, 2.0):
        p1 = np.exp(b * np.array([1.0, 0.0, -1.0]) / kT)
        p1 /= p1.sum()
        p = np.kron(np.kron(p1, p1), np.kron(p1, p1))
        explicit_F = p @ np.diag(H_ring) + kT * (p @ np.log(p))
        formula_F = 4 * trial_free_energy(spin_site(1), 2.0, kT, b)
        assert abs(explicit_F - formula_F) < 1e-10
        assert explicit_F >= exact_F - 1e-10

# Critical temperature from free energies, and concavity of m(x)
for S in (0.5, 1.0, 1.5, 2.5):
    site = spin_site(S)
    assert abs(critical_kT(site, 1.0) / (S * (S + 1) / 3) - 1) < 3e-4
    for x in np.linspace(0.05, 8, 60):
        p = np.exp(x * site[0])
        p /= p.sum()
        assert p @ (site[0] - p @ site[0])**3 < 0  # third cumulant = m''(x)

# Classical limit
classical_ratio = critical_kT(vector_site, 1.0)
assert abs(classical_ratio - 1 / 3) < 1e-4
langevin_2 = 1 / np.tanh(2.0) - 0.5
assert abs(log_z_and_mean(vector_site, 2.0)[1] - langevin_2) < 1e-12
limit_errors = []
for S in (20, 200):
    assert abs(3 * critical_kT(spin_site(S), 1 / S**2) - 1 - 1 / S) < 3e-4
    limit_errors.append(abs(log_z_and_mean(spin_site(S), 2 / S)[1] / S
                            - langevin_2))
assert limit_errors[1] < 0.15 * limit_errors[0]
m_vector = solve_mean_field(vector_site, 1.0, (1 - 1e-4) / 3)[1]
assert abs(m_vector / np.sqrt(5e-4 / 3) - 1) < 1e-3

# Worked example: simple cubic lattice, energies in meV
S, J, neighbours = 1.5, 1.0, 6
X, J0, site = S * (S + 1), neighbours * J, spin_site(S)
kB = constants.k / constants.e * 1e3
kTc = X * J0 / 3
kTc_classical = S**2 * J0 / 3
assert abs(critical_kT(site, J0) / kTc - 1) < 3e-4
print(f"Spin S = {S}, neighbours = {neighbours}, J = {J:.3f} meV")
print(f"S(S+1) = {X:.4f}, J(0) = {J0:.3f} meV")
print(f"Quantum mean-field kTc = {kTc:.4f} meV")
print(f"Quantum mean-field Tc = {kTc / kB:.2f} K")
print(f"kTc located from free energies = {critical_kT(site, J0):.4f} meV")
print(f"Classical coupling S^2 J(0) = {S**2 * J0:.3f} meV")
print(f"Classical-vector kTc = {kTc_classical:.4f} meV")
print(f"Classical-vector Tc = {kTc_classical / kB:.2f} K")
print(f"Quantum/classical Tc ratio = {kTc / kTc_classical:.4f}")
print(f"Unit vectors: kTc/Jcl(0) from free energies = {classical_ratio:.5f}")

amplitude = np.sqrt(10 * X**2 / (3 * (2 * X + 1)))
print(f"Amplitude A in m = A sqrt(eps): {amplitude:.4f}")
for t in (0.5, 0.9, 0.99, 0.999):
    x, m = solve_mean_field(site, J0, t * kTc)
    best = minimize_scalar(
        lambda b: trial_free_energy(site, J0, t * kTc, b),
        bounds=(0, J0 * S), method="bounded", options={"xatol": 1e-9})
    assert abs(best.x - J0 * m) < 1e-4
    assert best.fun < trial_free_energy(site, J0, t * kTc, 0.0)
    print(f"T/Tc = {t:.3f}: m = {m:.5f}, m/S = {m / S:.5f}, "
          f"A sqrt(eps) = {amplitude * np.sqrt(1 - t):.5f}")
for b in np.linspace(0.1, J0 * S, 50):
    assert (trial_free_energy(site, J0, 1.05 * kTc, b)
            > trial_free_energy(site, J0, 1.05 * kTc, 0.0))


# Susceptibilities from finite field differences; below Tc this is the
# longitudinal response (the transverse one, m/h, diverges as h -> 0)
def chi_above(eps):
    h = 1e-3 * eps**1.5 * kTc
    return solve_mean_field(site, J0, (1 + eps) * kTc, h)[1] / h


def chi_below(eps):
    h = 1e-3 * eps**1.5 * kTc
    m0, m1, m2 = (solve_mean_field(site, J0, (1 - eps) * kTc, k * h)[1]
                  for k in (0, 1, 2))
    return (4 * m1 - m2 - 3 * m0) / (2 * h)


for eps in (0.5, 1e-2, 1e-3, 1e-4):
    assert abs(chi_above(eps) * 3 * kTc * eps / X - 1) < 1e-5
assert abs(chi_below(1e-4) * 6 * kTc * 1e-4 / X - 1) < 2e-3
print(f"chi at T = 1.5 Tc: {chi_above(0.5):.5f} per meV")
print(f"chi at T = 1.01 Tc: {chi_above(0.01):.4f} per meV")
print(f"chi at T = 0.99 Tc: {chi_below(0.01):.4f} per meV")
print(f"chi ratio above/below, eps = 1e-4: "
      f"{chi_above(1e-4) / chi_below(1e-4):.4f}")

m_far = solve_mean_field(site, J0, (1 - 1e-3) * kTc)[1]
m_near = solve_mean_field(site, J0, (1 - 1e-4) * kTc)[1]
assert abs(m_near / (amplitude * 1e-2) - 1) < 1e-3
beta = np.log10(m_far / m_near)
gamma_above = np.log10(chi_above(1e-4) / chi_above(1e-3))
gamma_below = np.log10(chi_below(1e-4) / chi_below(1e-3))
assert abs(beta - 0.5) < 1e-3
assert abs(gamma_above - 1) < 1e-4 and abs(gamma_below - 1) < 5e-3
print("Effective exponents between eps = 1e-3 and 1e-4:")
print(f"  beta = {beta:.5f}")
print(f"  gamma above Tc = {gamma_above:.5f}, below Tc = {gamma_below:.5f}")

# Competing couplings: a modulated state orders before the uniform one.
# Moments are kept along z here; with free directions a spiral of equal
# moments has a lower mean-field free energy than this wave.
ring_J = np.zeros((8, 8))
for i in range(8):
    for distance, coupling in ((1, 1.0), (2, -0.5)):
        ring_J[i, (i + distance) % 8] += coupling
        ring_J[i, (i - distance) % 8] += coupling
half = spin_site(0.5)
uniform_J = ring_J[0].sum()
largest_J = np.linalg.eigvalsh(ring_J)[-1]
kT = 1.2 * uniform_J * 0.75 / 3
moments = 0.1 * np.cos(np.pi * np.arange(8) / 4)
for _ in range(1500):
    response = np.array([log_z_and_mean(half, f / kT)[1]
                         for f in ring_J @ moments])
    moments = 0.7 * moments + 0.3 * response
fields = ring_J @ moments
site_results = [log_z_and_mean(half, f / kT) for f in fields]
site_means = np.array([result[1] for result in site_results])
modulated_F = (-kT * sum(result[0] for result in site_results)
               + fields @ site_means - 0.5 * site_means @ ring_J @ site_means)
assert np.abs(site_means - moments).max() < 1e-8
assert abs(moments.mean()) < 1e-6 and np.abs(moments).max() > 0.05
assert modulated_F < -8 * kT * np.log(2) - 1e-5
for b in np.linspace(0.02, 1, 40):
    assert (trial_free_energy(half, uniform_J, kT, b)
            > trial_free_energy(half, uniform_J, kT, 0.0))
print(f"Competing ring, S = 1/2, J1 = 1, J2 = -0.5: J(0) = {uniform_J:.3f}")
print(f"  largest J(q) = {largest_J:.4f} (units of J1)")
print(f"  at 1.2 times the uniform kTc, wave along z: largest |m| = "
      f"{np.abs(moments).max():.4f}")

# Fully connected spin-1/2 magnet: exact sum over total-spin multiplets
N = 20000
total = np.arange(N // 2 + 1)
log_count = (gammaln(N + 1) - gammaln(N / 2 - total + 1)
             - gammaln(N / 2 + total + 1)
             + 2 * np.log(2 * total + 1) - np.log(N / 2 + total + 1))
energy = -(total * (total + 1.0) - 0.75 * N) / (2 * (N - 1))


def mean_square_total_spin(kT):
    log_p = log_count - energy / kT
    p = np.exp(log_p - log_p.max())
    return (p @ (total * (total + 1.0))) / p.sum()


m_exact = np.sqrt(mean_square_total_spin(0.8 * 0.25)) / N
m_weiss = solve_mean_field(half, 1.0, 0.8 * 0.25)[1]
chi_exact = mean_square_total_spin(1.5 * 0.25) / (3 * N * 1.5 * 0.25)
chi_weiss = 0.25 / (0.5 * 0.25)
assert abs(m_exact / m_weiss - 1) < 1e-3
assert abs(chi_exact / chi_weiss - 1) < 1e-3
print(f"Fully connected S = 1/2 magnet, N = {N}, J(0) = 1:")
print(f"  m at 0.8 Tc: exact count {m_exact:.5f}, Weiss {m_weiss:.5f}")
print(f"  chi J(0) at 1.5 Tc: exact count {chi_exact:.5f}, "
      f"Weiss {chi_weiss:.5f}")

# Classical nearest-neighbour chain: explicit transfer-kernel correlations
print("Classical chain, J = 1, mean-field kTc = 2/3:")
sine = np.sqrt(1 - nodes**2)
for t in (1.0, 0.1):
    K = 1 / (t * 2 / 3)
    kernel = (np.exp(K * np.outer(nodes, nodes))
              * i0(K * np.outer(sine, sine)) * node_weights)
    kernel /= kernel.sum(axis=1, keepdims=True)
    vector, correlation_sum = nodes.copy(), 1.0
    for _ in range(600):
        vector = kernel @ vector
        correlation_sum += 2 * 3 * (node_weights / 2) @ (nodes * vector)
    u = 1 / np.tanh(K) - 1 / K
    assert abs(correlation_sum / ((1 + u) / (1 - u)) - 1) < 1e-8
    print(f"  T/Tc = {t:.1f}: u = {u:.5f}, 3 kT chi = {correlation_sum:.4f}")

print("checks complete")
```

Running it gives:

```
Spin S = 1.5, neighbours = 6, J = 1.000 meV
S(S+1) = 3.7500, J(0) = 6.000 meV
Quantum mean-field kTc = 7.5000 meV
Quantum mean-field Tc = 87.03 K
kTc located from free energies = 7.4998 meV
Classical coupling S^2 J(0) = 13.500 meV
Classical-vector kTc = 4.5000 meV
Classical-vector Tc = 52.22 K
Quantum/classical Tc ratio = 1.6667
Unit vectors: kTc/Jcl(0) from free energies = 0.33333
Amplitude A in m = A sqrt(eps): 2.3483
T/Tc = 0.500: m = 1.37627, m/S = 0.91752, A sqrt(eps) = 1.66053
T/Tc = 0.900: m = 0.71820, m/S = 0.47880, A sqrt(eps) = 0.74261
T/Tc = 0.990: m = 0.23407, m/S = 0.15605, A sqrt(eps) = 0.23483
T/Tc = 0.999: m = 0.07424, m/S = 0.04949, A sqrt(eps) = 0.07426
chi at T = 1.5 Tc: 0.33333 per meV
chi at T = 1.01 Tc: 16.6667 per meV
chi at T = 0.99 Tc: 8.1960 per meV
chi ratio above/below, eps = 1e-4: 2.0003
Effective exponents between eps = 1e-3 and 1e-4:
  beta = 0.49987
  gamma above Tc = 1.00000, below Tc = 1.00065
Competing ring, S = 1/2, J1 = 1, J2 = -0.5: J(0) = 1.000
  largest J(q) = 1.4142 (units of J1)
  at 1.2 times the uniform kTc, wave along z: largest |m| = 0.3540
Fully connected S = 1/2 magnet, N = 20000, J(0) = 1:
  m at 0.8 Tc: exact count 0.35532, Weiss 0.35521
  chi J(0) at 1.5 Tc: exact count 1.99929, Weiss 2.00000
Classical chain, J = 1, mean-field kTc = 2/3:
  T/Tc = 1.0: u = 0.43812, 3 kT chi = 2.5595
  T/Tc = 0.1: u = 0.93333, 3 kT chi = 29.0000
checks complete
```
